**Dynamic structure factor from exciton amplitudes: multipole onset of dipole-dark excitons in a cubic model**

In the Tamm-Dancoff Bethe-Salpeter scheme $S(\mathbf q,\omega)=\sum_\lambda s_\lambda\,\delta(\omega-E_\lambda/\hbar)$ with $s_\lambda=(2/N)|A^{\lambda\dagger}(\mathbf Q)\rho(\mathbf Q+\mathbf G)|^2$, where $A^\lambda$ are singlet exciton amplitudes, $\rho_{vc\mathbf k}(\mathbf q)=\langle c,\mathbf k+\mathbf Q|e^{i\mathbf q\cdot\mathbf r}|v,\mathbf k\rangle$ and $N$ is the number of cells. For $\mathbf G=0$ and $q\to0$ a multiplet with projector $P$ has weight $\propto q^{2n}$ in a general direction, unless the coefficient vanishes by accident, $n\ge1$ being the lowest nonzero polynomial degree that carries its representation, and for $n=2$ the coefficient is $(2/N)|P\rho_2+PH_1R\rho_1|^2/\epsilon_b^2$, with $\rho=q\rho_1+q^2\rho_2+\dots$, $H_1$ the linear term of the Hamiltonian without long-range exchange, $R$ the reduced resolvent and $\epsilon_b$ the background dielectric function. For a simple-cubic model with one $s$-like valence and three $p$-like conduction bands, the program asserts that a spin-resolved real-space supercell reproduces the singlet and triplet spectrum and the singlet formula for $S$ at three momenta, and that Wannier moments from quadrature reproduce the plane-wave overlaps. It asserts, against diagonalization on a $5^3$ mesh, the exponents predicted from group characters, the little-group selection rules, the $q^4$ coefficients with and without long-range exchange, their angular laws, the $A_{1g}$ pole shift, the identity $\chi=\bar\chi/(1-v\bar\chi)$ and the $\mathbf Q\to0$ weights at $\mathbf G=(1,0,0)2\pi/a$. The output shows exponents within 0.01 of 2 ($T_{1u}$), 4 ($A_{1g}$, $E_g$, $T_{2g}$), 6 ($A_{2u}$, $T_{2u}$) and 8 ($T_{1g}$). On this mesh, with $\mathbf Q$ carried by the electron, the mixing term dominates the $q^2$ amplitude in the Wannier basis used, and the $E_g$ line holds $2.2\times10^{-4}$ of the total weight at $q=0.125$ nm⁻¹ along $[100]$. That fraction is not a converged exciton strength: the $E_g$ coefficient of $q^4$ is about ten times smaller on a $7^3$ mesh. The $E_g$ weight at $\mathbf G=(1,0,0)2\pi/a$ is finite, $8.9\times10^{-4}$ per cell on the $5^3$ mesh.

## Program and output

```python
# Dynamic structure factor of a model cubic insulator from TDA-BSE exciton amplitudes.
# Under test: S(q,w) = sum_l s_l delta(w - E_l/hbar), q = Q+G,
#   s_l = (2/N)|sum A_l(ak;Q) rho_ak(Q+G)|^2, rho_ak(q) = <a,k+Q|e^{iqr}|v,k>.
# For G=0, q->0 a multiplet P has weight ~ q^(2n) in a general direction, barring an accidental
# zero of the coefficient, n = lowest polynomial degree >= 1 holding its
# representation; for n=2: s = q^4 (2/N)|P rho2 + P H1 R rho1|^2 / eps_b^2, with
# rho = q rho1 + q^2 rho2 (Wannier multipoles), Hbar = H0 + q H1 (no long-range exchange),
# R = resolvent outside P, eps_b = background dielectric function at the exciton energy.
# Orbitals: Bloch states of -V0 sum cos(2 pi x_i/a): v = bands (0,0,0), a = (1,0,0) etc.
# Energies in eV, lengths in nm; N cells of volume a^3.
import itertools
from math import factorial
import numpy as np
from scipy import constants as sc

H2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # eV nm^2
E2 = sc.e / sc.epsilon_0 * 1e9                     # e^2/eps0 in eV nm
a, V0, DELTA, TV, TS, TP, TX = 0.4, 15.0, 10.0, 0.1, 0.4, 0.15, 0.1
EPSR, KAPPA = 3.0, 1.0
G0, OM, J, GMAX, NX = 2 * np.pi / a, a**3, 10, 4, 32
jj = np.arange(-J, J + 1)

def bloch(k):
    """Real plane-wave coefficients of 1D bands 0 (even Wannier) and 1 (odd Wannier)."""
    kg = k + G0 * jj
    H = np.diag(H2M * kg**2) - V0 / 2 * (np.eye(2*J+1, k=1) + np.eye(2*J+1, k=-1))
    E, U = np.linalg.eigh(H)
    out = []
    for n in (0, 1):
        c = U[:, n]
        den = E - E[n]
        den[n] = np.inf
        c = c - U @ ((U.T @ (H @ c - E[n] * c)) / den)   # removes rounding error
        c = c / np.linalg.norm(c)
        out.append(c * np.sign(c.sum() if n == 0 else c @ kg))
    return np.array(out)

def shifted(A, B, g):
    n = A.shape[1]
    return A[:, g:] @ B[:, :n-g].T if g >= 0 else A[:, :n+g] @ B[:, -g:].T

def ints(N): return np.arange(N) - N // 2
def pgrid(N): return G0 / N * np.arange(-(N*GMAX + N//2), N*GMAX + N//2 + 1)
def sq(px, py, pz): return px[:, None, None]**2 + py[None, :, None]**2 + pz[None, None, :]**2

def direct_and_rho(X, f, Ns):
    """X[d][n,n',i,i',p], f[d][n,i,p]: one-dimensional factors along axis d."""
    w = E2 / (EPSR * (sq(*[pgrid(N) for N in Ns]) + KAPPA**2)) / (np.prod(Ns) * OM)
    s = [x.shape[2] for x in X]
    rows = []
    for A in range(3):
        row = []
        for B in range(3):
            x = [X[d][int(A == d), int(B == d)].reshape(s[d]**2, -1) for d in range(3)]
            t = np.tensordot(np.tensordot(np.tensordot(x[0], w, (1, 0)), x[1], (1, 1)), x[2], (1, 1))
            t = t.reshape(s[0], s[0], s[1], s[1], s[2], s[2]).transpose(0, 2, 4, 1, 3, 5)
            row.append(t.reshape(np.prod(s), -1))
        rows.append(row)
    R = [np.einsum('ig,jh,lm->ijlghm', *[f[d][int(A == d)] for d in range(3)]).reshape(np.prod(s), -1)
         for A in range(3)]
    return np.block(rows), np.vstack(R)

def build(Ns, Q):
    """Returns triplet H, singlet Hbar, rho(Q+G) columns, long-range term, QP part."""
    X, f = [], []
    for N, q in zip(Ns, Q):
        ii = ints(N); k = G0 * ii / N; M = N*GMAX + N//2
        Cv = np.array([bloch(x)[0] for x in k]); Cc = np.array([bloch(x + q) for x in k])
        x = np.zeros((2, 2, N, N, 2*M + 1))
        for g in range(-GMAX - 1, GMAX + 2):
            m = ii[:, None] - ii[None, :] + N * g
            i1, i2 = np.nonzero(abs(m) <= M)
            ov = shifted(Cv, Cv, g)
            for n in (0, 1):
                for n2 in (0, 1):
                    x[n, n2, i1, i2, m[i1, i2] + M] = (shifted(Cc[:, n], Cc[:, n2], g) * ov)[i1, i2]
        X.append(x)
        f.append(np.array([[np.diag(shifted(Cc[:, n], Cv, g)) for g in range(-GMAX, GMAX + 1)]
                           for n in (0, 1)]).transpose(0, 2, 1))
    Kd, R = direct_and_rho(X, f, Ns)
    ka = [x.ravel() * a for x in np.meshgrid(*[G0 * ints(N) / N for N in Ns], indexing='ij')]
    ev = 2 * TV * sum(np.cos(x) for x in ka)
    c = [np.cos(ka[d] + Q[d] * a) for d in range(3)]
    s = [np.sin(ka[d] + Q[d] * a) for d in range(3)]
    H0 = np.block([[np.diag(DELTA - 2*TS*c[A] - 2*TP*(sum(c) - c[A]) - ev) if A == B
                    else np.diag(4*TX*s[A]*s[B]) for B in range(3)] for A in range(3)])
    p2 = sq(*[q + G0 * np.arange(-GMAX, GMAX + 1) for q in Q]).ravel()
    i0 = len(p2) // 2
    v = E2 / np.where(p2 > 0, p2, np.inf) * 2 / (np.prod(Ns) * OM)
    LR = v[i0] * np.outer(R[:, i0], R[:, i0])
    v[i0] = 0
    return H0 - Kd, H0 - Kd + (R * v) @ R.T, R, LR, H0

def gidx(G): return np.ravel_multi_index(tuple(np.array(G) + GMAX), (2*GMAX + 1,) * 3)

def wannier(N):
    x = (np.arange(N * NX) - N * NX // 2) * a / NX
    k = G0 * ints(N) / N
    psi = np.array([bloch(q) @ np.exp(1j * np.outer(q + G0 * jj, x)) for q in k])
    ph = np.exp(-1j * np.outer(ints(N) * a, k))
    return x, np.einsum('rk,knx->nrx', ph, psi) / (N * np.sqrt(a))

print(f"a = {a} nm, V0 = {V0} eV, Omega = {OM:.4f} nm^3, e^2/eps0 = {E2:.4f} eV nm")
print(f"Delta, tv, tsigma, tpi, t' = {DELTA}, {TV}, {TS}, {TP}, {TX} eV")
print(f"eps_r = {EPSR}, kappa = {KAPPA} nm^-1, |G_i| <= {GMAX} (2pi/a), plane waves +-{J}")

# ---- spin-resolved real-space supercell (no Bloch labels) against the Q+G formula
Ns = (3, 3, 1); X, f, Ce, Se, Ch = [], [], [], [], []
for N in Ns:
    x, w = wannier(N)
    F = np.einsum('nrx,msx,px->nmrsp', w.conj(), w, np.exp(1j * np.outer(pgrid(N), x)),
                  optimize=True) * a / NX
    X.append(np.einsum('nmefp,hgp->nmehfgp', F, F[0, 0].conj()).reshape(2, 2, N*N, N*N, -1))
    f.append(F[:, 0].reshape(2, N*N, -1))
    T = np.roll(np.eye(N), 1, 0); I = np.eye(N)
    Ce.append(np.kron((T + T.T) / 2, I)); Se.append(np.kron((T - T.T) / 2j, I))
    Ch.append(np.kron(I, (T + T.T) / 2))
def on_axis(ops, d):
    m = [ops[e] if e == d else np.eye(Ns[e]**2) for e in range(3)]
    return np.kron(np.kron(m[0], m[1]), m[2])
c = [on_axis(Ce, d) for d in range(3)]; s = [on_axis(Se, d) for d in range(3)]
ev = 2 * TV * sum(on_axis(Ch, d) for d in range(3))
Hqp = np.block([[DELTA*np.eye(len(ev)) - 2*TS*c[A] - 2*TP*(sum(c) - c[A]) - ev if A == B
                 else 4*TX*s[A] @ s[B] for B in range(3)] for A in range(3)])
Kd, Rs = direct_and_rho(X, f, Ns)
p2 = sq(*[pgrid(N) for N in Ns]); shape = p2.shape; p2 = p2.ravel()
Kx = (Rs * (E2 / np.where(p2 > 1e-12, p2, np.inf) / (9 * OM))) @ Rs.conj().T
Es, Us = np.linalg.eigh(np.kron(np.eye(2), Hqp - Kd) + np.kron(np.ones((2, 2)), Kx))
allE, sol = [], {}
for i, j in itertools.product((-1, 0, 1), repeat=2):
    Ht, Hb, R, LR, _ = build(Ns, (G0*i/3, G0*j/3, 0.0))
    E, U = np.linalg.eigh(Hb + LR); sol[i, j] = (E, U, R)
    allE += list(E) + list(np.linalg.eigvalsh(Ht))
errE = abs(np.sort(allE) - Es).max(); assert errE < 1e-8
grid = np.linspace(Es[0] - 1, Es[-1] + 1, 900)
def lor(E, wt): return (wt / ((grid[:, None] - E)**2 + 0.02**2)).sum(1)
errS = 0
for Qi, G in (((1, 0), (0, 0, 0)), ((1, -1), (1, 0, 1)), ((0, 0), (1, 1, 0))):
    m = np.array([Qi[0] + 3*G[0], Qi[1] + 3*G[1], G[2]]) + np.array(shape) // 2
    r = Rs[:, np.ravel_multi_index(tuple(m), shape)]
    S1 = lor(Es, abs(Us.conj().T @ np.r_[r, r])**2 / 9)
    E, U, R = sol[Qi]
    S2 = lor(E, 2 * (U.T @ R[:, gidx(G)])**2 / 9)
    errS = max(errS, abs(S1 - S2).max() / S1.max())
assert errS < 1e-7
print(f"supercell 3x3x1 vs Bloch: spectrum error {errE:.1e} eV, S relative error {errS:.1e}")

# ---- Wannier multipole moments by quadrature against plane-wave overlaps
N = 5; Ns = (N,) * 3; Nk = N**3; k1 = G0 * ints(N) / N
x, w = wannier(41); coef = np.zeros((2, 7, N), complex)
for iS, S in enumerate(ints(41) * a):
    if abs(S) < 18.5 * a:
        for n in range(7):
            mom = (w[:, iS].conj() * (x - S)**n * w[0, 20]).sum(1) * a / NX
            coef[:, n] += 1j**n / factorial(n) * np.outer(mom, np.exp(-1j * k1 * S))
assert abs(coef[1, 0]).max() < 1e-8 and abs(coef[0, 0] - 1).max() < 1e-8
qt = 0.05 / a
ex = np.array([bloch(k + qt) @ bloch(k)[0] for k in k1]).T
errM = abs(ex - sum(coef[:, n] * qt**n for n in range(7))).max(); assert errM < 1e-8
coef = coef.real
print(f"multipole series vs overlap at qa = 0.05: error {errM:.1e}")
print(f"1D coefficients at ka = 2pi/5: dipole {coef[1,1,3]:.5f} nm, quadrupole {coef[1,2,3]:.6f} nm^2")
kk = np.array(list(itertools.product(range(N), repeat=3)))
def rho12(n):
    r1 = [coef[1, 1, kk[:, A]] * n[A] for A in range(3)]
    r2 = [coef[1, 2, kk[:, A]] * n[A]**2 + r1[A] * sum(coef[0, 1, kk[:, d]] * n[d]
          for d in range(3) if d != A) for A in range(3)]
    return np.concatenate(r1), np.concatenate(r2)

# ---- Q = 0 multiplets and their characters under the cubic group
_, H0, R0, _, Hq = build(Ns, (0.0, 0.0, 0.0)); E0, U0 = np.linalg.eigh(H0)
print(f"k grid {N}^3, lowest QP transition at Q=0: {np.linalg.eigvalsh(Hq)[0]:.4f} eV")
group = [np.eye(3, dtype=int)[list(p)] * np.array(sg)[:, None]
         for p in itertools.permutations(range(3)) for sg in itertools.product((1, -1), repeat=3)]
maps = []
for g in group:
    nk = np.ravel_multi_index(tuple(((kk - 2) @ g.T + 2).T), Ns)
    maps.append((np.concatenate([abs(g[:, A]).argmax() * Nk + nk for A in range(3)]),
                 np.repeat(g.sum(0), Nk)))
def find(m): return [np.array_equal(g, m) for g in group].index(True)
iI, iC4 = find(-np.eye(3)), find(np.array([[0, -1, 0], [1, 0, 0], [0, 0, 1]]))
symch = []
for g in group:
    cp = np.poly(g.astype(float)).real; h = [1.0]
    for n in range(1, 10):
        h.append(-sum(cp[j] * h[n - j] for j in range(1, min(n, 3) + 1)))
    symch.append(h)
symch = np.array(symch); mult = {}
for idx in np.split(np.arange(len(E0)), np.nonzero(np.diff(E0) > 1e-7)[0] + 1):
    V = U0[:, idx]
    ch = np.array([np.sum(V[ix] * sg[:, None] * V) for ix, sg in maps])
    if abs(ch @ ch / 48 - 1) > 1e-6: continue
    lab = {1: 'A', 2: 'E', 3: 'T'}[len(idx)]
    if lab != 'E': lab += '1' if ch[iC4] > 0 else '2'
    lab += 'g' if ch[iI] > 0 else 'u'
    order = next(n for n in range(1, 10) if ch @ symch[:, n] / 48 > 0.5)
    mult.setdefault(lab, (idx, ch, order))
labs = ['T1u', 'A1g', 'Eg', 'T2g', 'A2u', 'T2u', 'T1g']
def allowed(lab, n):
    return np.mean([c_ for c_, g in zip(mult[lab][1], group) if np.allclose(g @ n, n)]) > 0.5

def track(H, r):
    E, U = np.linalg.eigh(H); wt = 2 * (U.T @ r)**2 / Nk; out = {}
    for lab in labs:
        idx = mult[lab][0]; ov = ((U0[:, idx].T @ U)**2).sum(0); top = np.argsort(ov)[-len(idx):]
        out[lab] = (wt[top].sum(), E[top].mean(), ov[top].min())
    return out

dirs = {'123': (1, 2, 3), '100': (1, 0, 0), '110': (1, 1, 0), '111': (1, 1, 1)}
dirs = {d: np.array(n) / np.linalg.norm(n) for d, n in dirs.items()}
qs = (2e-3 / a, 4e-3 / a); i0 = gidx((0, 0, 0)); full, bar = {}, []
for d, n in dirs.items():
    full[d] = []
    for q in qs:
        _, Hb, R, LR, _ = build(Ns, q * n)
        full[d].append(track(Hb + LR, R[:, i0]))
        if d == '123': bar.append(track(Hb, R[:, i0]))
print(f"exponents from q = {qs[0]:.3f} and {qs[1]:.3f} nm^-1 along [123]")
for lab in labs:
    idx, _, order = mult[lab]; w1, w2 = full['123'][0][lab][0], full['123'][1][lab][0]
    expo = np.log2(w2 / w1)
    assert abs(expo - 2 * order) < 0.1          # relative O(q^2) corrections
    assert lab == 'T1u' or full['123'][1][lab][2] > 0.9
    dark = [d for d in dirs if not allowed(lab, dirs[d])]
    for d in dirs:
        ratio = full[d][1][lab][0] / w2
        assert ratio < 1e-6 if d in dark else ratio > 1e-3
    print(f"{lab}: E = {E0[idx[0]]:.4f} eV, 2n = {2*order}, exponent {expo:.3f}, dark along {dark}")

# ---- q^4 coefficient: quadrupole + mixing, background screening, angular law
dq = 1e-4 / a
H1 = [(build(Ns, dq * e)[1] - build(Ns, -dq * e)[1]) / (2 * dq) for e in np.eye(3)]
def rich(t, lab): return (4 * t[0][lab][0] / qs[0]**4 - t[1][lab][0] / qs[1]**4) / 3
def predict(lab, n):
    idx = mult[lab][0]; V = U0[:, idx]; r1, r2 = rho12(n)
    den = E0[idx[0]] - E0; den[idx] = np.inf; b = U0.T @ r1
    assert abs(V.T @ r1).max() < 1e-9
    quad = np.sqrt(2/Nk) * V.T @ r2
    mix = np.sqrt(2/Nk) * V.T @ (sum(n[d] * H1[d] for d in range(3)) @ (U0 @ (b / den)))
    return quad, mix, 1 - 2 * E2 / (Nk * OM) * np.sum(b**2 / den)
ang = {'A1g': lambda n: 1.0, 'Eg': lambda n: (n**4).sum() - 1/3,
       'T2g': lambda n: (1 - (n**4).sum()) / 2}
for lab in ang:
    quad, mix, eb = predict(lab, dirs['123']); cb = ((quad + mix)**2).sum()
    assert abs(rich(bar, lab) / cb - 1) < 2e-3
    print(f"{lab} [123]: |quad| {np.linalg.norm(quad):.4e}, |mix| {np.linalg.norm(mix):.4e} nm^2, eps_b {eb:.4f}")
    print(f"  cbar formula {cb:.4e}, diagonalized {rich(bar, lab):.4e} nm^4")
    ref = rich(full['123'], lab) / ang[lab](dirs['123'])
    for d, n in dirs.items():
        if allowed(lab, n):
            qd, mx, e_ = predict(lab, n); cf = ((qd + mx)**2).sum() / e_**2
            assert abs(rich(full[d], lab) / cf - 1) < 2e-3
            assert abs(rich(full[d], lab) / ang[lab](n) / ref - 1) < 2e-3
    print(f"  c = cbar/eps_b^2 {cb/eb**2:.4e}, diagonalized {rich(full['123'], lab):.4e} nm^4")
    print(f"  c/angular factor {ref:.4e} nm^4 = {ref*1e-36:.4e} m^4")
quad, mix, eb = predict('A1g', dirs['123'])
sh_f = E2 * ((quad + mix)**2).sum() * qs[0]**2 / (OM * eb)
sh_d = full['123'][0]['A1g'][1] - bar[0]['A1g'][1]
assert abs(sh_d / sh_f - 1) < 2e-2
print(f"A1g pole shift/q^2: formula {sh_f/qs[0]**2:.4e}, diagonalized {sh_d/qs[0]**2:.4e} eV nm^2")

# ---- chi = chibar/(1 - v chibar) at finite q from two separate diagonalizations
q = 0.5 / a; _, Hb, R, LR, _ = build(Ns, q * dirs['123']); z = grid + 0.05j
def chi(H):
    E, U = np.linalg.eigh(H)
    return (2 * (U.T @ R[:, i0])**2 / (Nk * OM) / (z[:, None] - E)).sum(1)
cbar = chi(Hb); errC = abs(chi(Hb + LR) / (cbar / (1 - E2 / q**2 * cbar)) - 1).max()
assert errC < 1e-8
print(f"chi vs chibar/(1 - v chibar) at q = {q:.2f} nm^-1: relative error {errC:.1e}")

# ---- G = (1,0,0) 2pi/a: finite weight at Q -> 0 where the little group of G allows it
iG = gidx((1, 0, 0)); _, Hb, R, LR, _ = build(Ns, 2e-5 / a * dirs['123'])
tG = track(Hb + LR, R[:, iG])
print(f"G = (1,0,0) 2pi/a, |G| = {G0:.4f} nm^-1, weights per cell at Q=0:")
for lab in labs:
    w0 = 2 * ((U0[:, mult[lab][0]].T @ R0[:, iG])**2).sum() / Nk
    if allowed(lab, dirs['100']):
        assert w0 > 1e-8
        if lab != 'T1u':
            assert abs(tG[lab][0] / w0 - 1) < 1e-2
            print(f"  {lab}: {w0:.4e}; at Qa = 2e-5 with long-range exchange {tG[lab][0]:.4e}")
        else: print(f"  {lab}: {w0:.4e}")
    else:
        assert w0 < 1e-20
        print(f"  {lab}: {w0:.1e} (forbidden)")

# ---- worked value at finite q along [100]
q = 0.05 / a; _, Hb, R, LR, _ = build(Ns, q * dirs['100']); t = track(Hb + LR, R[:, i0])
quad, mix, eb = predict('Eg', dirs['100']); cE = ((quad + mix)**2).sum() / eb**2
tot = 2 * (R[:, i0]**2).sum() / Nk
print(f"Eg [100]: |quad| {np.linalg.norm(quad):.4e}, |mix| {np.linalg.norm(mix):.4e} nm^2")
print(f"  |quad+mix| {np.linalg.norm(quad+mix):.4e} nm^2, c = {cE:.4e} nm^4 = {cE*1e-36:.4e} m^4")
print(f"  q = {q:.3f} nm^-1: c q^4 = {cE*q**4:.4e}, diagonalized {t['Eg'][0]:.4e}")
print(f"  overlap with Q=0 multiplet {t['Eg'][2]:.4f}")
print(f"  total weight per cell {tot:.4e}, Eg fraction {t['Eg'][0]/tot:.3e}")
print("all assertions hold")
```

Printed output:

```
a = 0.4 nm, V0 = 15.0 eV, Omega = 0.0640 nm^3, e^2/eps0 = 18.0951 eV nm
Delta, tv, tsigma, tpi, t' = 10.0, 0.1, 0.4, 0.15, 0.1 eV
eps_r = 3.0, kappa = 1.0 nm^-1, |G_i| <= 4 (2pi/a), plane waves +-10
supercell 3x3x1 vs Bloch: spectrum error 3.3e-14 eV, S relative error 6.7e-13
multipole series vs overlap at qa = 0.05: error 5.7e-13
1D coefficients at ka = 2pi/5: dipole 0.05064 nm, quadrupole 0.000550 nm^2
k grid 5^3, lowest QP transition at Q=0: 8.0000 eV
exponents from q = 0.005 and 0.010 nm^-1 along [123]
T1u: E = 7.2299 eV, 2n = 2, exponent 2.000, dark along []
A1g: E = 7.9227 eV, 2n = 4, exponent 3.997, dark along []
Eg: E = 7.7558 eV, 2n = 4, exponent 4.000, dark along ['111']
T2g: E = 7.5758 eV, 2n = 4, exponent 3.998, dark along ['100']
A2u: E = 7.9538 eV, 2n = 6, exponent 5.990, dark along ['100', '110']
T2u: E = 7.6247 eV, 2n = 6, exponent 6.000, dark along ['100', '111']
T1g: E = 7.5603 eV, 2n = 8, exponent 7.999, dark along ['100', '110', '111']
A1g [123]: |quad| 1.0226e-04, |mix| 2.1088e-02 nm^2, eps_b 1.5971
  cbar formula 4.4903e-04, diagonalized 4.4903e-04 nm^4
  c = cbar/eps_b^2 1.7603e-04, diagonalized 1.7603e-04 nm^4
  c/angular factor 1.7603e-04 nm^4 = 1.7603e-40 m^4
Eg [123]: |quad| 1.4243e-04, |mix| 7.9368e-03 nm^2, eps_b 1.7331
  cbar formula 6.0751e-05, diagonalized 6.0751e-05 nm^4
  c = cbar/eps_b^2 2.0227e-05, diagonalized 2.0227e-05 nm^4
  c/angular factor 1.2136e-04 nm^4 = 1.2136e-40 m^4
T2g [123]: |quad| 5.7978e-18, |mix| 3.1667e-02 nm^2, eps_b 2.7953
  cbar formula 1.0028e-03, diagonalized 1.0028e-03 nm^4
  c = cbar/eps_b^2 1.2833e-04, diagonalized 1.2833e-04 nm^4
  c/angular factor 5.1334e-04 nm^4 = 5.1334e-40 m^4
A1g pole shift/q^2: formula 7.9491e-02, diagonalized 7.9446e-02 eV nm^2
chi vs chibar/(1 - v chibar) at q = 1.25 nm^-1: relative error 2.0e-15
G = (1,0,0) 2pi/a, |G| = 15.7080 nm^-1, weights per cell at Q=0:
  T1u: 7.8530e-03
  A1g: 1.1544e-04; at Qa = 2e-5 with long-range exchange 1.1541e-04
  Eg: 8.8766e-04; at Qa = 2e-5 with long-range exchange 8.8781e-04
  T2g: 4.4e-30 (forbidden)
  A2u: 7.3e-32 (forbidden)
  T2u: 4.7e-32 (forbidden)
  T1g: 1.3e-29 (forbidden)
Eg [100]: |quad| 2.8486e-04, |mix| 1.5874e-02 nm^2
  |quad+mix| 1.5589e-02 nm^2, c = 8.0908e-05 nm^4 = 8.0908e-41 m^4
  q = 0.125 nm^-1: c q^4 = 1.9753e-08, diagonalized 1.8639e-08
  overlap with Q=0 multiplet 0.9693
  total weight per cell 8.4841e-05, Eg fraction 2.197e-04
all assertions hold
```
